**Richardson constant of a contact with a lossy interfacial layer**

For a constant transmission probability $\theta$, the Richardson intercept is $\theta A^*$, where $A^*=4\pi q m^*k_B^2/h^3$ and $m^*$ is the semiconductor's effective mass. The program integrates the electron flux over wave vectors and asserts that the fitted intercept and barrier agree with this result. It also asserts that contacts with $(m^*,\theta)$ and $(\theta m^*,1)$ carry equal currents at six combinations of temperature and bias, and that a linearly drifting barrier gives the same fit. Further assertions cover the energy-averaged transmission, the thick-layer limit of wave matching, and the relation between heat per electron and Richardson slope. For the rough In2O3 example, a true mass of $0.20\,m_0$ appears as $7.1\times10^{-5}\,m_0$, while the barrier remains 0.80 eV. Full wave matching raises the naive mass to $1.5\times10^{-4}\,m_0$ and the fitted barrier to 0.818 eV. The output also sizes depletion-tip tunnelling, image-force lowering, the voltage drop in the layer and other neglected effects.

## Numerical verification

```python
"""Richardson constant of a contact with a lossy interfacial layer.

Result under test: with constant transmission theta the current is
    J = theta*A*T^2*exp(-Phi/kT)*(exp(qV/kT)-1),  A = 4 pi q m k^2/h^3,
so a Richardson plot yields theta*A and the naive mass theta*m.
Phi: interface band edge above the metal Fermi level; m: electron mass of
the semiconductor; chi, m_layer, delta: height, mass, thickness of the layer.
Energies are in eV, layer lengths in nm, masses in free-electron masses,
current densities in A/cm^2. Currents come from k-space quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

q, h, hbar, m0 = const.e, const.h, const.hbar, const.m_e
kB = const.k / q                                  # eV/K
HB2 = hbar**2 / (2 * m0) / q * 1e18               # eV nm^2

# Rough typical inputs: In2O3 contact with an alumina-like layer
mass, phi = 0.20, 0.80
chi, m_layer, delta = 2.0, 0.30, 1.0
donors_cm3, eps_s, eps_opt, eps_layer = 1e17, 9.0, 4.0, 8.0
mobility_cm2, metal_fermi, nonparabolic = 150.0, 5.0, 0.5
temps = np.linspace(300.0, 400.0, 5)
bias = 0.20

nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = (nodes + 1) / 2, weights / 2


def fermi(x):
    return 1 / (np.exp(x) + 1)


def current(T, V, m, barrier, transmission):
    """Net current density and mean energy above the interface band edge."""
    kT = kB * T
    kmax = np.sqrt(2 * m * m0 * 40 * kT * q) / hbar
    kx, kp = np.meshgrid(nodes * kmax, nodes * kmax, indexing="ij")
    Ex = (hbar * kx)**2 / (2 * m * m0) / q
    Ep = (hbar * kp)**2 / (2 * m * m0) / q
    E = Ex + Ep
    occupation = fermi((E + barrier - V) / kT) - fermi((E + barrier) / kT)
    integrand = (2 * q / (2 * np.pi)**3 * 2 * np.pi * kp
                 * hbar * kx / (m * m0) * occupation * transmission(Ex, Ep))
    integrand = integrand * np.outer(weights, weights) * kmax**2
    total = integrand.sum()
    return total * 1e-4, (integrand * E).sum() / total


def saturation(T, transmission, barrier=phi):
    return current(T, bias, mass, barrier, transmission)[0] / np.expm1(bias / (kB * T))


def richardson_fit(js):
    slope, intercept = np.polyfit(1 / (kB * temps), np.log(js / temps**2), 1)
    return np.exp(intercept), -slope


def open_contact(Ex, Ep):
    return np.ones_like(Ex)


kappa = np.sqrt(m_layer * chi / HB2)
theta = np.exp(-2 * kappa * delta)


def constant_loss(Ex, Ep):
    return theta * np.ones_like(Ex)


def wkb_layer(Ex, Ep):
    """Exponential transmission with conserved transverse wave vector."""
    gap = np.maximum(chi - Ex - Ep * (1 - mass / m_layer), 0)
    return np.exp(-2 * delta * np.sqrt(m_layer * gap / HB2))


def matched_layer(Ex, Ep, thickness=delta):
    """Full wave matching: semiconductor / square layer / metal."""
    kp2 = mass * Ep / HB2
    k1 = np.sqrt(mass * Ex / HB2)
    k2 = np.sqrt(m_layer * (Ex + Ep - chi) / HB2 - kp2 + 0j)
    k3 = np.sqrt((Ex + Ep + phi + metal_fermi) / HB2 - kp2)
    psi, dpsi = 1.0, 1j * k3                      # dpsi = psi'/mass
    c, s = np.cos(k2 * thickness), np.sin(k2 * thickness)
    psi_left = c * psi - m_layer / k2 * s * dpsi
    dpsi_left = k2 / m_layer * s * psi + c * dpsi
    incoming = (psi_left + dpsi_left * mass / (1j * k1)) / 2
    return k3 / (k1 / mass) / np.abs(incoming)**2


# --- Central result: fits to quadrature currents against the formula ---
A_star = 4 * np.pi * q * mass * m0 * const.k**2 / h**3 * 1e-4
js_open = np.array([saturation(T, open_contact) for T in temps])
js_loss = np.array([saturation(T, constant_loss) for T in temps])
A_open, phi_open = richardson_fit(js_open)
A_loss, phi_loss = richardson_fit(js_loss)
assert abs(A_open / A_star - 1) < 1e-4
assert abs(A_loss / (theta * A_star) - 1) < 1e-4
assert abs(phi_open - phi) < 1e-5 and abs(phi_loss - phi) < 1e-5
mass_naive = mass * A_loss / A_star

# A lossy contact and a light-mass open contact have identical currents
for T in (300.0, 400.0):
    for V in (-0.1, 0.05, 0.3):
        lossy = current(T, V, mass, phi, constant_loss)[0]
        light = current(T, V, theta * mass, phi, open_contact)[0]
        assert abs(lossy / light - 1) < 1e-9

kT300 = kB * 300.0
phi_single = kT300 * np.log(A_star * 300.0**2 / js_loss[0])
assert abs(phi_single - phi - kT300 * np.log(1 / theta)) < 1e-6

# A barrier rising with temperature imitates the layer
drift = -kB * np.log(theta)
js_drift = np.array([saturation(T, open_contact, phi + drift * T) for T in temps])
A_drift, phi_drift = richardson_fit(js_drift)
assert abs(A_drift / A_loss - 1) < 1e-4 and abs(phi_drift - phi) < 1e-5

# --- Energy dependence of the layer ---
eps0 = chi / (kappa * delta)
ratio_wkb = saturation(300.0, wkb_layer) / js_loss[0]
r = 1 - mass / m_layer
ratio_formula = 1 / ((1 - kT300 / eps0) * (1 - r * kT300 / eps0))
assert abs(ratio_wkb / ratio_formula - 1) < 2e-3
A_wkb, phi_wkb = richardson_fit(np.array([saturation(T, wkb_layer) for T in temps]))

# Thick-layer limit of wave matching, including its threshold prefactor
for Ex in (1e-4, kT300):
    kap = np.sqrt(m_layer * (chi - Ex) / HB2)
    v1, v2 = np.sqrt(mass * Ex / HB2) / mass, kap / m_layer
    v3 = np.sqrt((Ex + phi + metal_fermi) / HB2)
    prefactor = 16 * v1 * v3 * v2**2 / ((v1**2 + v2**2) * (v3**2 + v2**2))
    limit = prefactor * np.exp(-2 * kap * delta)
    assert abs(matched_layer(Ex, 0.0) / limit - 1) < 3e-3
A_match, phi_match = richardson_fit(
    np.array([saturation(T, matched_layer) for T in temps]))

# Heat per electron and the slope of the Richardson plot
E_const = current(350.0, bias, mass, phi, constant_loss)[1]
E_match = current(350.0, bias, mass, phi, matched_layer)[1]
kT350 = kB * 350.0
assert abs(E_const - 2 * kT350) < 1e-6
y = [np.log(saturation(T, matched_layer) / T**2) for T in (349.0, 351.0)]
local_slope = -(y[1] - y[0]) / (1 / (kB * 351.0) - 1 / (kB * 349.0))
assert abs(local_slope - (phi + E_match - 2 * kT350)) < 1e-5

# Thickness series with wave matching, extrapolated to zero thickness
series = np.array([0.8, 1.0, 1.2, 1.4])
logs = []
for d in series:
    js = np.array([saturation(T, lambda a, b: matched_layer(a, b, d)) for T in temps])
    logs.append(np.log(richardson_fit(js)[0]))
decay, log_zero = np.polyfit(series, logs, 1)
mass_series = mass * np.exp(log_zero) / A_star
assert abs(-decay / (2 * kappa) - 1) < 0.05
assert 1 / 3 < mass_series / mass < 3

# --- Depletion region: sizes of neglected effects ---
N = donors_cm3 * 1e6
eps = eps_s * const.epsilon_0


def depletion(T):
    """Band bending (eV), width (m), interface field (V/m), N/Nc."""
    Nc = 2 * (2 * np.pi * mass * m0 * const.k * T / h**2)**1.5
    bending = phi - kB * T * np.log(Nc / N)
    width = np.sqrt(2 * eps * bending / (q * N))
    return bending, width, q * N * width / eps, N / Nc


E00 = hbar / 2 * np.sqrt(N / (mass * m0 * eps))   # eV


def tip_action(E, bending):
    e = E / bending
    return bending / E00 * (np.sqrt(1 - e) - e * np.arccosh(1 / np.sqrt(e)))


def tip_gain(T):
    """Current with tunnelling below the barrier top over current above it."""
    b, kT = depletion(T)[0], kB * T
    below = quad(lambda d: np.exp(d / kT - tip_action(b - d, b)) / kT,
                 0, b * (1 - 1e-9), limit=200)[0]
    return 1 + below


bend, width, field, filling = depletion(300.0)
E_test = 0.6 * bend
turn = width * (1 - np.sqrt(E_test / bend))
direct = quad(lambda x: 2 * np.sqrt(max(2 * mass * m0 * q * (
    bend * (1 - x / width)**2 - E_test), 0)) / hbar, 0, turn)[0]
assert abs(direct / tip_action(E_test, bend) - 1) < 1e-5
gains = np.array([tip_gain(T) for T in temps])
A_tip, phi_tip = richardson_fit(js_loss * gains)


def image_lowering(T):
    return np.sqrt(q * depletion(T)[2] / (4 * np.pi * eps_opt * const.epsilon_0))


layer_field = field * eps_s / eps_layer
layer_drop = layer_field * delta * 1e-9
tilted = np.exp(-2 * quad(lambda x: np.sqrt(
    m_layer * (chi + layer_drop * x / delta) / HB2), 0, delta)[0])


def total_drop(b):
    return b + delta * 1e-9 * np.sqrt(2 * q * N * eps * b) / (eps_layer * const.epsilon_0)


ideality = (total_drop(bend + 1e-4) - total_drop(bend - 1e-4)) / 2e-4
assert abs(ideality - 1 - delta * 1e-9 * eps_s / (eps_layer * width)) < 1e-6

v_emission = js_open[0] * 1e4 / (q * N / filling * np.exp(-phi / kT300)) * 100
assert abs(v_emission / (100 * np.sqrt(const.k * 300 / (2 * np.pi * mass * m0))) - 1) < 1e-5
v_drift = mobility_cm2 * field / 100
band_factor = quad(lambda x: x * (1 + nonparabolic * kT300 * x) * np.exp(-x), 0, 60)[0]

# None of the sized corrections can account for the loss factor
for A_other in (A_wkb, A_match, A_tip):
    assert 0.1 < A_other / A_loss < 10
assert theta < 1e-2

print(f"Input m*: {mass:.2f} m0; barrier: {phi:.2f} eV")
print(f"Layer: height {chi:.1f} eV, mass {m_layer:.2f} m0, {delta:.1f} nm")
print(f"Donors: {donors_cm3:.1e} cm^-3; mobility {mobility_cm2:.0f} cm2/Vs")
print(f"Permittivities: static {eps_s:.0f}, optical {eps_opt:.0f}, layer {eps_layer:.0f}")
print(f"Metal Fermi energy: {metal_fermi:.1f} eV; test bias: {bias:.2f} V")
print(f"Layer decay constant kappa: {kappa:.3f} nm^-1")
print(f"Exponent 2*kappa*delta: {2*kappa*delta:.3f}")
print(f"Transmission theta: {theta:.3e}; 1/theta: {1/theta:.0f}")
print(f"A* from formula: {A_star:.3f} A/cm2K2")
print("T (K), J_s open (A/cm2), J_s with layer (A/cm2):")
for T, a, b in zip(temps, js_open, js_loss):
    print(f"  {T:.0f}  {a:.3e}  {b:.3e}")
print(f"Fit, open: A {A_open:.3f} A/cm2K2, barrier {phi_open:.4f} eV")
print(f"Fit, layer: A {A_loss:.3e} A/cm2K2, barrier {phi_loss:.4f} eV")
print(f"Naive mass from fit: {mass_naive:.3e} m0")
print(f"Barrier from 300 K alone with full A*: {phi_single:.4f} eV")
print(f"Barrier drift imitating layer: {drift*1e3:.3f} meV/K")
print(f"Energy scale eps0: {eps0:.3f} eV; kT at 300 K: {kT300:.5f} eV")
print(f"WKB/constant current, 300 K: {ratio_wkb:.4f}; formula {ratio_formula:.4f}")
print(f"WKB fit: A {A_wkb:.3e} A/cm2K2, barrier {phi_wkb:.4f} eV")
print(f"Matching fit: A {A_match:.3e} A/cm2K2, barrier {phi_match:.4f} eV")
print(f"Matching fit: naive mass {mass*A_match/A_star:.3e} m0")
print(f"Heat per electron, 350 K, constant: {phi+E_const:.4f} eV")
print(f"Heat per electron, 350 K, matching: {phi+E_match:.4f} eV")
print(f"Local slope, 350 K, matching: {local_slope:.4f} eV; 2kT {2*kT350:.4f} eV")
print(f"Thickness series 0.8-1.4 nm: decay {-decay:.3f} nm^-1")
print(f"Mass extrapolated to zero thickness: {mass_series:.3f} m0")
print(f"Band bending, 300 K: {bend:.3f} eV; width {width*1e9:.1f} nm")
print(f"Semiconductor field: {field*1e-8:.3f} MV/cm; layer {layer_field*1e-8:.3f} MV/cm")
print(f"Bulk filling N/Nc, 300 K: {filling:.4f}")
print(f"Tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"Tip tunnelling gain: {gains[0]:.2f} at 300 K, {gains[-1]:.2f} at 400 K")
print(f"Tip fit: A {A_tip:.3e} A/cm2K2, barrier {phi_tip:.4f} eV")
print(f"Image lowering: {image_lowering(300)*1e3:.1f} meV at 300 K, "
      f"{image_lowering(400)*1e3:.1f} meV at 400 K")
print(f"Layer voltage drop: {layer_drop*1e3:.1f} mV; ideality {ideality:.4f}")
print(f"Tilted/flat layer transmission: {tilted/theta:.4f}")
print(f"Emission velocity: {v_emission:.2e} cm/s; drift {v_drift:.2e} cm/s")
print(f"Emission/drift: open {v_emission/v_drift:.3f}, layer {theta*v_emission/v_drift:.2e}")
print(f"Nonparabolicity {nonparabolic:.1f} eV^-1: current factor {band_factor:.4f}")
print("verified")
```

Running it gives:

```
Input m*: 0.20 m0; barrier: 0.80 eV
Layer: height 2.0 eV, mass 0.30 m0, 1.0 nm
Donors: 1.0e+17 cm^-3; mobility 150 cm2/Vs
Permittivities: static 9, optical 4, layer 8
Metal Fermi energy: 5.0 eV; test bias: 0.20 V
Layer decay constant kappa: 3.968 nm^-1
Exponent 2*kappa*delta: 7.937
Transmission theta: 3.574e-04; 1/theta: 2798
A* from formula: 24.035 A/cm2K2
T (K), J_s open (A/cm2), J_s with layer (A/cm2):
  300  7.865e-08  2.810e-11
  325  9.977e-07  3.565e-10
  350  8.902e-06  3.181e-09
  375  5.989e-05  2.140e-08
  400  3.202e-04  1.144e-07
Fit, open: A 24.035 A/cm2K2, barrier 0.8000 eV
Fit, layer: A 8.589e-03 A/cm2K2, barrier 0.8000 eV
Naive mass from fit: 7.147e-05 m0
Barrier from 300 K alone with full A*: 1.0052 eV
Barrier drift imitating layer: 0.684 meV/K
Energy scale eps0: 0.504 eV; kT at 300 K: 0.02585 eV
WKB/constant current, 300 K: 1.0730; formula 1.0724
WKB fit: A 1.015e-02 A/cm2K2, barrier 0.8025 eV
Matching fit: A 1.809e-02 A/cm2K2, barrier 0.8177 eV
Matching fit: naive mass 1.505e-04 m0
Heat per electron, 350 K, constant: 0.8603 eV
Heat per electron, 350 K, matching: 0.8783 eV
Local slope, 350 K, matching: 0.8180 eV; 2kT 0.0603 eV
Thickness series 0.8-1.4 nm: decay 7.695 nm^-1
Mass extrapolated to zero thickness: 0.331 m0
Band bending, 300 K: 0.720 eV; width 84.6 nm
Semiconductor field: 0.170 MV/cm; layer 0.191 MV/cm
Bulk filling N/Nc, 300 K: 0.0446
Tunnelling energy E00: 4.38 meV
Tip tunnelling gain: 4.24 at 300 K, 2.66 at 400 K
Tip fit: A 5.595e-03 A/cm2K2, barrier 0.7517 eV
Image lowering: 78.3 meV at 300 K, 77.1 meV at 400 K
Layer voltage drop: 19.1 mV; ideality 1.0133
Tilted/flat layer transmission: 0.9812
Emission velocity: 6.02e+06 cm/s; drift 2.55e+07 cm/s
Emission/drift: open 0.236, layer 8.42e-05
Nonparabolicity 0.5 eV^-1: current factor 1.0259
verified
```
